# The Thermodynamic Bound on LED Efficiency, Derived Twice: a program that tests the result

```python
"""
Result under test: a steady-state LED with lattice temperature TL obeys
    efficiency = E / (I V) <= 1 / (1 - TL/TF),   TF = E / S > TL,
where E and S are the energy and entropy fluxes of the emitted light.
With incoming light the general form is I V >= F_out - F_in, F = E - TL*S.
Symbols: n = mean photons per mode, mu = q V = photon chemical potential,
N = photon flux. Energies are in eV, temperatures in K; fluxes are per m2
and per second until multiplied by an area.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

q, h, c = const.e, const.h, const.c
kB = const.k / q                       # eV/K
rng = np.random.default_rng(4)


def make_grid(low, high, count):
    """Photon energies and quadrature weights times hemispherical mode flux."""
    x, w = np.polynomial.legendre.leggauss(count)
    energy = 0.5 * (high - low) * x + 0.5 * (high + low)
    modes = 2 * np.pi * (energy * q) ** 2 * q / (h ** 3 * c ** 2)
    return energy, 0.5 * (high - low) * w * modes


def bose(energy, mu, temperature):
    return 1 / np.expm1((energy - mu) / (kB * temperature))


def mode_entropy(n):
    """Largest entropy of a mode with mean occupation n, in units of k."""
    return (1 + n) * np.log1p(n) - n * np.log(n)


def fluxes(n, grid):
    energy, weight = grid
    return np.array([np.sum(weight * n), np.sum(weight * energy * n),
                     kB * np.sum(weight * mode_entropy(n))])


def free_energy(flux, temperature):
    return flux[1] - temperature * flux[2]


# --- Entropy of one mode, from photon-number probabilities ---
for mean in (0.003, 0.4, 3.0):
    count = np.arange(400)
    log_p = count * np.log(mean / (1 + mean)) - np.log1p(mean)
    direct = -np.sum(np.exp(log_p) * log_p)
    assert abs(direct / mode_entropy(mean) - 1) < 1e-9
for _ in range(300):
    p = rng.random(20) * np.exp(-rng.uniform(0, 3) * np.arange(20))
    p /= p.sum()
    assert -np.sum(p * np.log(p)) <= mode_entropy(p @ np.arange(20)) + 1e-12

# --- Mode counting, checked on blackbody radiation ---
T_amb, T_junction = 300.0, 350.0
thermal_grid = make_grid(0, 60 * kB * T_junction, 600)
black = fluxes(bose(thermal_grid[0], 0, T_junction), thermal_grid)
assert abs(black[1] * q / (const.sigma * T_junction ** 4) - 1) < 1e-6
assert abs(black[1] / black[2] / (0.75 * T_junction) - 1) < 1e-6

# --- Ideal diode with an absorption edge, surroundings at TL ---
edge = 0.5
band = make_grid(edge, edge + 40 * kB * 600, 400)
eps = band[0]
kT = kB * T_amb
n_amb = bose(eps, 0, T_amb)
ambient = fluxes(n_amb, band)

# Occupation at which interband absorption and emission balance
mu_test = 0.2
near_edge = np.linspace(0.5, 0.65, 7)
upper = 0.4 * near_edge + 0.03
lower = upper - near_edge
fermi_upper, fermi_lower = 0.12, 0.12 - mu_test
f_up = 1 / (np.exp((upper - fermi_upper) / kT) + 1)
f_low = 1 / (np.exp((lower - fermi_lower) / kT) + 1)
n_balance = f_up * (1 - f_low) / (f_low - f_up)
assert np.allclose(n_balance, bose(near_edge, mu_test, T_amb), rtol=1e-8)


def diode(mu):
    """Electrical power, net light power, net free-energy flux (eV/s/m2)."""
    out = fluxes(bose(eps, mu, T_amb), band)
    net = out - ambient
    return mu * net[0], net[1], free_energy(net, T_amb)


diode_rows = []
for volts in (0.01, 0.05, 0.1, 0.2, 0.3):
    work, light, minimum = diode(volts)
    assert work > minimum > 0
    assert light > work                 # energy balance alone gives no cap of 1
    diode_rows.append((volts, light * q * 100, light / work, light / minimum))
    x = volts / kT
    predicted_loss = kT * ambient[0] * (np.expm1(x) - x)
    assert abs((work - minimum) / predicted_loss - 1) < 2e-3
work, light, minimum = diode(1e-3 * kT)
low_bias_ratio = work / minimum
assert abs(low_bias_ratio - 2) < 1e-3
work, light, minimum = diode(0.3)
loss_per_photon = (work - minimum) / (work / 0.3) / kT
assert abs(loss_per_photon - 1) < 2e-3

# Incomplete, random spectral absorptivity: part of the ambient is reflected
for _ in range(200):
    mu = rng.uniform(0.01, 0.4)
    absorptivity = rng.random(eps.size)
    n_out = absorptivity * bose(eps, mu, T_amb) + (1 - absorptivity) * n_amb
    net = fluxes(n_out, band) - ambient
    assert mu * net[0] > free_energy(net, T_amb) > 0

# Thermal light at TL has the least free-energy flux, and it is negative
F_ambient = free_energy(ambient, T_amb)
assert F_ambient < 0
for _ in range(200):
    trial = n_amb * np.exp(rng.normal(0, 1, eps.size))
    assert free_energy(fluxes(trial, band), T_amb) > F_ambient

# --- Staircase of diodes: the bound is approached as steps get small ---
mu_top = 0.1
minimum = diode(mu_top)[2]
stairs = []
for steps in (1, 10, 100, 1000):
    levels = np.linspace(0, mu_top, steps + 1)
    photons = np.array([fluxes(bose(eps, m, T_amb), band)[0] for m in levels])
    stairs.append((steps, np.sum(levels[1:] * np.diff(photons)) / minimum))
assert all(ratio > 1 for _, ratio in stairs)
assert stairs[-1][1] - 1 < 1e-3

# --- Hot illumination at open circuit: gross form fails, net form holds ---
T_source = 600.0
incoming = fluxes(bose(eps, 0, T_source), band)
mu_open = brentq(lambda m: fluxes(bose(eps, m, T_amb), band)[0] / incoming[0] - 1,
                 0, edge - 1e-3)
outgoing = fluxes(bose(eps, mu_open, T_amb), band)
F_gross = free_energy(outgoing, T_amb)
F_net = free_energy(outgoing - incoming, T_amb)
assert F_gross > 0 > F_net             # electrical power is zero here

# --- Worked example: blue InGaN-type LED, rough typical values ---
power, area = 1.0, 1e-6                # W, m2
centre, fwhm = 2.75, 0.12              # eV
drive_voltage, quantum_eff = 3.0, 0.65
sigma = fwhm / np.sqrt(8 * np.log(2))
blue = make_grid(centre - 7 * sigma, centre + 7 * sigma, 300)


def mode_density(energy):
    return 2 * np.pi * (energy * q) ** 2 * q / (h ** 3 * c ** 2)


def led(output, emitting_area):
    """Total photon rate, energy rate (eV/s), entropy rate (eV/K/s), peak n."""
    rate = output / (q * centre)       # symmetric spectrum: mean = centre
    peak_rate = rate / (np.sqrt(2 * np.pi) * sigma)
    shape = np.exp(-0.5 * ((blue[0] - centre) / sigma) ** 2)
    n = peak_rate * shape / (emitting_area * mode_density(blue[0]))
    n_peak = peak_rate / (emitting_area * mode_density(centre))
    return emitting_area * fluxes(n, blue), n_peak


def bound(flux, temperature):
    TF = flux[1] / flux[2]
    assert TF > temperature
    return 1 / (1 - temperature / TF)


flux, n_peak = led(power, area)
assert abs(flux[1] * q / power - 1) < 1e-9
entropy_photon = flux[2] / flux[0] / kB
dilute_entropy = 1.5 - np.log(n_peak)
assert abs(entropy_photon - dilute_entropy) < 0.01
TF = flux[1] / flux[2]
T_bright = centre / (kB * np.log1p(1 / n_peak))
assert TF < T_bright
eta_max = bound(flux, T_junction)
current = q * flux[0] / quantum_eff
electrical = current * drive_voltage
efficiency = power / electrical
assert efficiency < eta_max
heat = electrical - power
entropy_light = flux[2] * q
entropy_made = entropy_light + heat / T_junction

dimmed = []
for output in (1.0, 1e-3, 1e-6, 1e-9):
    f, _ = led(output, area)
    dimmed.append((output, f[2] / f[0] / kB, f[1] / f[2], bound(f, T_amb)))
assert abs(dimmed[3][1] - dimmed[2][1] - 3 * np.log(10)) < 1e-5
assert all(a[3] < b[3] for a, b in zip(dimmed, dimmed[1:]))

# Neglected effects, sized for the example
index = 1.5
eta_encapsulated = bound(led(power, index ** 2 * area)[0], T_junction)
eta_crowded = bound(led(power, 0.5 * area)[0], T_junction)
cold_light = fluxes(bose(thermal_grid[0], 0, T_amb), thermal_grid)
cold_gain = area * q * free_energy(cold_light - black, T_junction)
closed = area * const.sigma * (T_amb ** 4 - 4 / 3 * T_junction * T_amb ** 3
                               + T_junction ** 4 / 3)
assert abs(cold_gain / closed - 1) < 1e-4
thermal_loss = area * q * (black[1] - cold_light[1])

print("BLUE LED, rough typical inputs")
print(f"light power {power:.1f} W, emitting area {area*1e6:.1f} mm2")
print(f"photon energy {centre:.2f} eV, full width at half maximum {fwhm:.2f} eV")
print(f"junction {T_junction:.0f} K, surroundings {T_amb:.0f} K")
print(f"voltage {drive_voltage:.1f} V, external quantum efficiency {quantum_eff:.2f}")
print("BLUE LED, results")
print(f"centre wavelength {h*c/(centre*q)*1e9:.1f} nm")
print(f"photon rate {flux[0]:.4e} 1/s")
print(f"peak occupation per mode {n_peak:.4e}")
print(f"entropy per photon, full {entropy_photon:.4f} k")
print(f"entropy per photon, dilute formula {dilute_entropy:.4f} k")
print(f"entropy flux of light {entropy_light*1e3:.4f} mW/K")
print(f"flux temperature TF {TF:.0f} K")
print(f"brightness temperature at peak {T_bright:.0f} K")
print(f"efficiency bound at junction temperature {eta_max:.4f}")
print(f"least electrical power {power/eta_max:.4f} W")
print(f"largest heat drawn from lattice {power-power/eta_max:.4f} W")
print(f"least voltage at unit quantum efficiency {centre/eta_max:.4f} V")
print(f"current {current:.4f} A, electrical power {electrical:.4f} W")
print(f"actual efficiency {efficiency:.4f}, heat to lattice {heat:.4f} W")
print(f"entropy generated {entropy_made*1e3:.4f} mW/K")
print(f"TL times entropy generated {T_junction*entropy_made:.4f} W")
print("DIMMED BLUE LED, lattice and surroundings at 300 K")
for output, s_photon, temp, limit in dimmed:
    print(f"{output:.0e} W: {s_photon:.3f} k/photon, TF {temp:.0f} K, bound {limit:.4f}")
print("NEGLECTED EFFECTS, blue LED at 1 W")
print(f"bound with encapsulant index {index:.1f} etendue {eta_encapsulated:.4f}")
print(f"bound with half the area emitting {eta_crowded:.4f}")
print(f"bound with junction at 300 K {dimmed[0][3]:.4f}")
print(f"free energy available from cold surroundings {cold_gain*1e6:.1f} uW")
print(f"net thermal infrared loss, black chip {thermal_loss*1e3:.3f} mW")
print(f"IDEAL DIODE, edge {edge:.1f} eV, all at {T_amb:.0f} K, kT {kT*1e3:.2f} meV")
for volts, density, eta, limit in diode_rows:
    print(f"{volts*1e3:.0f} mV: light {density:.3e} uW/cm2, "
          f"efficiency {eta:.3f}, bound {limit:.3f}")
print(f"power over minimum as bias goes to zero {low_bias_ratio:.4f}")
print(f"dissipation per net photon at 300 mV {loss_per_photon:.4f} kT")
print(f"STAIRCASE to {mu_top*1e3:.0f} meV: electrical power over minimum")
for steps, ratio in stairs:
    print(f"{steps} diodes: {ratio:.5f}")
print(f"HOT LIGHT from {T_source:.0f} K on open-circuit diode at {T_amb:.0f} K")
print(f"open-circuit voltage {mu_open*1e3:.1f} mV, electrical power zero")
print(f"gross free-energy flux {F_gross*q:.4f} W/m2, net {F_net*q:.4f} W/m2")
print("done: every assertion held")
```

Running it gives:

```
BLUE LED, rough typical inputs
light power 1.0 W, emitting area 1.0 mm2
photon energy 2.75 eV, full width at half maximum 0.12 eV
junction 350 K, surroundings 300 K
voltage 3.0 V, external quantum efficiency 0.65
BLUE LED, results
centre wavelength 450.9 nm
photon rate 2.2696e+18 1/s
peak occupation per mode 2.3773e-03
entropy per photon, full 7.5423 k
entropy per photon, dilute formula 7.5418 k
entropy flux of light 0.2363 mW/K
flux temperature TF 4231 K
brightness temperature at peak 5280 K
efficiency bound at junction temperature 1.0902
least electrical power 0.9173 W
largest heat drawn from lattice 0.0827 W
least voltage at unit quantum efficiency 2.5225 V
current 0.5594 A, electrical power 1.6783 W
actual efficiency 0.5958, heat to lattice 0.6783 W
entropy generated 2.1744 mW/K
TL times entropy generated 0.7610 W
DIMMED BLUE LED, lattice and surroundings at 300 K
1e+00 W: 7.542 k/photon, TF 4231 K, bound 1.0763
1e-03 W: 14.449 k/photon, TF 2209 K, bound 1.1572
1e-06 W: 21.357 k/photon, TF 1494 K, bound 1.2512
1e-09 W: 28.265 k/photon, TF 1129 K, bound 1.3619
NEGLECTED EFFECTS, blue LED at 1 W
bound with encapsulant index 1.5 etendue 1.1008
bound with half the area emitting 1.0812
bound with junction at 300 K 1.0763
free energy available from cold surroundings 28.5 uW
net thermal infrared loss, black chip 0.392 mW
IDEAL DIODE, edge 0.5 eV, all at 300 K, kT 25.85 meV
10 mV: light 1.129e-01 uW/cm2, efficiency 52.851, bound 99.316
50 mV: light 1.414e+00 uW/cm2, efficiency 10.570, bound 16.213
100 mV: light 1.120e+01 uW/cm2, efficiency 5.285, bound 6.928
200 mV: light 5.470e+02 uW/cm2, efficiency 2.643, bound 3.033
300 mV: light 2.619e+04 uW/cm2, efficiency 1.762, bound 1.928
power over minimum as bias goes to zero 1.9997
dissipation per net photon at 300 mV 0.9998 kT
STAIRCASE to 100 meV: electrical power over minimum
1 diodes: 1.31092
10 diodes: 1.06133
100 diodes: 1.00651
1000 diodes: 1.00066
HOT LIGHT from 600 K on open-circuit diode at 300 K
open-circuit voltage 270.6 mV, electrical power zero
gross free-energy flux 38.8328 W/m2, net -1.6728 W/m2
done: every assertion held
```
